# Tyablikov ordering temperatures for several sublattices near the transition

## Two sublattices and one coupling

Put spins $S_A$ on the corners and spins $S_B$ on the centres of cubes with edge 1, the CsCl structure. Let each spin interact only with its eight nearest unlike neighbours, with strength $J>0$:

$$H=-J\sum_{\text{pairs}}\mathbf S_i\cdot\mathbf S_l .$$

Each pair is counted once, and positive $J$ favours parallel spins. There is no field or anisotropy. Below the transition the moments are collinear, $\langle S^z\rangle=m_A$ or $m_B$. I set $\hbar=1$ and write $\tau=k_BT$.

**Equation of motion.** The part of $H$ that contains site $i$ is
$$-J\sum_l\left[S_i^zS_l^z+\tfrac12(S_i^+S_l^-+S_i^-S_l^+)\right].$$
With $[S^+,S^z]=-S^+$ and $[S^+,S^-]=2S^z$,

$$[S_i^+,H]=J\sum_l\left(S_l^zS_i^+-S_i^zS_l^+\right).$$

Let $G_{ij}(\omega)$ be the retarded Green function of $S_i^+$ with $B_j=f(S_j^z)S_j^-$, where $f$ is any function. It obeys
$$\omega G_{ij}=\langle[S_i^+,B_j]\rangle+\langle\langle[S_i^+,H];B_j\rangle\rangle .$$
The Tyablikov approximation replaces each $S^z$ in the commutator by its average. This neglects correlations between longitudinal and transverse fluctuations, and it is the only physical approximation made here. After Fourier transformation, $(\omega-N)G=I$, where $I$ is diagonal with $I_a=\langle[S^+,fS^-]\rangle_a$ and

$$N(\mathbf q)=8J\begin{pmatrix}m_B&-m_A\gamma\\-m_B\gamma&m_A\end{pmatrix},\qquad \gamma=\cos\tfrac{q_x}2\cos\tfrac{q_y}2\cos\tfrac{q_z}2 .$$

The matrix is not symmetric when $m_A\neq m_B$.

**From the Green function to the moment.** For energy eigenstates $n,k$, the product $\langle BS^+\rangle$ contains $e^{-E_n/\tau}B_{nk}S^+_{kn}$, and $\langle S^+B\rangle$ contains the same matrix elements with $e^{-E_k/\tau}$. The frequency of this term is $\omega=E_n-E_k$, so the second weight is $e^{\omega/\tau}$ times the first. The spectral weight of the commutator is therefore $(e^{\omega/\tau}-1)$ times that of $\langle BS^+\rangle$. Dividing by this factor at each pole of $G$ gives, on sublattice $a$,

$$\langle fS^-S^+\rangle_a=\Phi_a\langle[S^+,fS^-]\rangle_a,\qquad \Phi_a=\left\langle\left[(e^{N(\mathbf q)/\tau}-1)^{-1}\right]_{aa}\right\rangle_{\mathbf q}.$$

The outer bracket is an average over the Brillouin zone. The zero mode at $\mathbf q=0$ is a single point whose singularity is integrable in three dimensions.

Now choose $f$ as the projector on $S^z=\mu$, let $p_\mu$ be the probability of that level, and put $c_\mu=S(S+1)-\mu(\mu+1)$. Then $\langle fS^-S^+\rangle=c_\mu p_\mu$. In $\langle S^+fS^-\rangle$ the state must start at $\mu+1$, which gives $c_\mu p_{\mu+1}$. Hence $p_\mu=\Phi(p_{\mu+1}-p_\mu)$, or

$$\frac{p_{\mu+1}}{p_\mu}=\frac{1+\Phi}{\Phi}\equiv e^{y},\qquad m=\frac{\sum_\mu\mu e^{y\mu}}{\sum_\mu e^{y\mu}} .$$

This is the content of Callen's moment formula. A reversed sublattice has $\Phi<-1$; the ratio then lies between 0 and 1, and $m<0$ follows without a separate rule.

**Small moments.** Since $\sum_\mu\mu^2=(2S+1)S(S+1)/3$, expansion in $y$ gives $m=Cy+O(y^3)$ with $C=S(S+1)/3$. With $u=\Phi+\tfrac12$,

$$y=\ln\frac{u+\frac12}{u-\frac12}=\frac1u+O(u^{-3}),\qquad\text{so}\qquad m_a\simeq\frac{C_a}{\Phi_a+\frac12}.$$

As the moments vanish, so does $N$, and $(e^{X}-1)^{-1}=X^{-1}-\tfrac12+X/12-\dots$ gives $\Phi_a+\tfrac12\simeq\tau\langle[N^{-1}]_{aa}\rangle$. The terms $\mp\tfrac12$ have cancelled.

**Solution by hand.** The determinant of $N$ is $64J^2m_Am_B(1-\gamma^2)$. The diagonal elements of the inverse are

$$[N^{-1}]_{AA}=\frac{1}{8Jm_B(1-\gamma^2)},\qquad [N^{-1}]_{BB}=\frac{1}{8Jm_A(1-\gamma^2)} .$$

With $W_{\rm bcc}=\langle1/(1-\gamma^2)\rangle$ the two moment equations become

$$m_A=\frac{8JC_A}{\tau W_{\rm bcc}}m_B,\qquad m_B=\frac{8JC_B}{\tau W_{\rm bcc}}m_A .$$

Their product fixes the temperature and their quotient fixes the ratio:

$$\tau_c=\frac{8J\sqrt{C_AC_B}}{W_{\rm bcc}},\qquad \frac{m_B}{m_A}=\sqrt{\frac{C_B}{C_A}} .$$

The average is a standard Watson integral, $W_{\rm bcc}=\Gamma(1/4)^4/(4\pi^3)=1.3932$. I quote this closed form; the numerical solution below tests it. Dropping $\gamma$, which carries the fluctuations between sites, would replace $W_{\rm bcc}$ by 1 and give mean-field theory.

For $S_A=5/2$, $S_B=1$ we have $C_A=2.9167$ and $C_B=0.6667$. With $J=0.05$ mHa (millihartree), $\tau_c=0.4\times1.39443/1.39320=0.40035$ mHa. The general numerical method gives the same value to all seven printed decimals.

## Any number of sublattices

For general couplings, $J$ becomes $J_{il}$ under the sum in the commutator. Define $J_{ab}(\mathbf q)=\sum_{\mathbf R}J_{ab}(\mathbf R)e^{i\mathbf q\cdot\mathbf R}$, where $\mathbf R$ runs over the vectors from a site of $a$ to the sites of $b$. I assume that inversion about any site maps every sublattice onto itself and preserves the couplings, $J_{ab}(-\mathbf R)=J_{ab}(\mathbf R)$, so $J(\mathbf q)$ is real and symmetric. An inversion that exchanges two sublattices is not enough. Then

$$N_{ab}(\mathbf q)=\delta_{ab}\sum_cJ_{ac}(0)m_c-m_aJ_{ab}(\mathbf q).$$

Let $M=\mathrm{diag}(m_a)$, and let $x_a$ be the moments up to a common factor. Taking $m_a$ out of row $a$ gives

$$N=MP,\qquad P(\mathbf q)=\mathrm{diag}(\Lambda_a)-J(\mathbf q),\qquad \Lambda_a=\sum_cJ_{ac}(0)\frac{x_c}{x_a}.$$

$P$ depends only on moment ratios and stays finite at the transition. All the smallness sits in $M$. Because $N^{-1}=P^{-1}M^{-1}$, we have $[N^{-1}]_{aa}=[P^{-1}]_{aa}/m_a$. The small-moment equation is then $m_a=C_am_a/(\tau g_a)$, and $m_a$ cancels:

$$\boxed{\;\tau_c=\frac{C_a}{g_a(x)}\ \text{ for every }a,\qquad g_a=\left\langle[P(\mathbf q)^{-1}]_{aa}\right\rangle_{\mathbf q}\;}$$

For $n$ sublattices these are $n$ equations for $n-1$ ratios and one temperature. They describe a continuous transition and require $P(\mathbf q)$ to be positive definite for $\mathbf q\neq0$. If an eigenvalue of $P$ turns negative at some $\mathbf q$, the assumed collinear order is unstable and the formula does not apply.

**Noncommuting factors.** The commutator $[M,P]_{ab}=(m_a-m_b)P_{ab}$ vanishes at a given $\mathbf q$ only if $m_a=m_b$ for every pair with $P_{ab}(\mathbf q)\neq0$. With unequal moments on the CsCl lattice this happens only on the zone faces, where $\gamma=0$. At all other $\mathbf q$, $N$ is not Hermitian and its eigenvectors are not orthogonal. For $\mathbf q\neq0$, where $P$ is positive definite, it is still well behaved, because

$$P^{1/2}NP^{-1/2}=P^{1/2}MP^{1/2}$$

is Hermitian. The eigenvalues of $N$ are therefore real, and by Sylvester's law of inertia they have the signs of the moments. A function of $N$ can be built as $Vf(\omega)V^{-1}$. This takes the true inverse of the eigenvector matrix $V$, which in general is not its transpose here.

Replacing $N$ by its Hermitian part $N_H=(N+N^T)/2$ fails. At $\mathbf q=0$, $Px=0$ by the definition of $\Lambda$, so $Nx=0$ and $x^TN_Hx=0$. If $N_H$ had no negative eigenvalue, this would force $N_Hx=0$, hence $N^Tx=PMx=0$. When $x$ is the only null vector of $P(0)$, $Mx$ must be proportional to $x$, so all moments are equal. A ferromagnet with unequal moments thus acquires a spurious negative mode.

**Order parameter.** Reversing all moments changes $N$ to $-N$, $\Phi$ to $-1-\Phi$ and $y$ to $-y$, so the equations hold at the same temperature. If $\varepsilon$ is the common scale of the moments, $\tau$ is an even function of it, $\tau=\tau_c-c\,\varepsilon^2+\dots$. For $c>0$ the moments vanish as $(\tau_c-\tau)^{1/2}$. This exponent belongs to the decoupling; it is not a prediction of the true critical exponent.

## The zone centre

For any trial $x$, converged or not, $P(0)x=0$. This is the uniform rotation of all spins, and it makes $P^{-1}$ diverge at $\mathbf q=0$. To find the pole, expand $J(\mathbf q)$. Inversion removes the linear term, and cubic symmetry about every site, with each sublattice mapped onto itself, gives $\sum_{\mathbf R}J_{ab}R_iR_j=\tfrac13\delta_{ij}\sum_{\mathbf R}J_{ab}R^2$. Hence

$$P(\mathbf q)=P(0)+q^2K+O(q^4),\qquad K_{ab}=\frac16\sum_{\mathbf R}J_{ab}(\mathbf R)R^2 .$$

Let $e=x/|x|$. In the block form of $P$, the element along $e$ is $q^2e^TKe$, the elements between $e$ and the other directions are $O(q^2)$, and the remaining block is finite and, when $x$ is the only null vector of $P(0)$, invertible. Eliminating that block changes the $e$ element by $O(q^2)\cdot O(1)\cdot O(q^2)=O(q^4)$, which is negligible. Therefore

$$P^{-1}(\mathbf q)=\frac{xx^T}{D\,q^2}+O(1),\qquad D=x^TKx .$$

With lower symmetry the pole can be anisotropic, and terms linear in $\mathbf q$ would make the elimination contribute at order $q^2$. This formula for $D$ does not cover those cases.

In three dimensions $1/q^2$ is integrable. In two dimensions its average diverges, $g_a\to\infty$ and $\tau_c\to0$.

A function with the same pole and a known average is

$$w(\mathbf q)=\frac{1}{2\sum_i(1-\cos q_i)},\qquad W=\langle w\rangle=\int_0^\infty\left[e^{-2t}I_0(2t)\right]^3dt=0.252731 .$$

The integral follows from $1/E=\int_0^\infty e^{-tE}dt$ and $\langle e^{2t\cos q}\rangle=I_0(2t)$, a modified Bessel function, once for each direction. On a mesh one then evaluates

$$g_a=\left\langle[P^{-1}]_{aa}-\frac{x_a^2}{D}w\right\rangle_{\rm mesh}+\frac{x_a^2}{D}W .$$

The mesh has $L^3$ points, spacing $h=2\pi/L$, and is shifted by half a spacing to avoid $\mathbf q=0$. The gain follows from scaling. Near the centre, let part of the integrand be homogeneous of degree $s$. Setting $\mathbf q=h\mathbf k$ shows that its difference between sum and integral scales as $h^{3+s}$. The bare pole has $s=-2$ and an error of order $1/L$. After subtraction a bounded, direction-dependent term with $s=0$ remains, with an error of order $1/L^3$.

## The iteration

For a trial $x$, compute $T_a=C_a/g_a(x)$ in energy units. At the solution all $T_a$ are equal. The moment equation suggests the update $x_a\leftarrow x_aT_a$, but the hand example shows its defect. There, with $r=x_B/x_A$,

$$T_A=\frac{8JC_A}{W_{\rm bcc}}\,r,\qquad T_B=\frac{8JC_B}{W_{\rm bcc}}\,\frac1r,\qquad r\leftarrow r\,\frac{T_B}{T_A}=\frac{C_B}{C_A}\,\frac1r .$$

Two steps return to the start: $1\to0.22857\to1$ for our spins. Taking the square root of the factor gives $r\leftarrow r\sqrt{T_B/T_A}=\sqrt{C_B/C_A}$, the solution in one step. The general algorithm is:

1. Choose signs of $x_a$ that match the expected order, and starting magnitudes.
2. Form $\Lambda$, $P(\mathbf q)$ and $D$; compute $g_a$ with the pole subtracted.
3. Set $T_a=C_a/g_a$.
4. If the $T_a$ agree within the tolerance, their common value is $\tau_c$. Otherwise replace $x_a$ by $x_a\sqrt{T_a}$, rescale so that $x_A=1$, and return to step 2.
5. Repeat on a finer mesh and remove the $1/L^3$ error by extrapolation.

I have no general proof that this converges, so agreement of the $T_a$ and positivity of $P$ must be checked.

## A ferrimagnet with competing bonds

Keep the lattice and spins, and take $J_{AB}=-0.05$, $J_{AA}=0.02$, $J_{BB}=-0.01$ mHa, the last two between nearest like sites. These are model parameters. The bonds among $B$ spins oppose the order. With six like and eight unlike neighbours, $J_{AA}(0)=0.12$, $J_{BB}(0)=-0.06$ and $J_{AB}(0)=-0.40$ mHa.

Starting from $r=-1$, the first pass gives $T_A=1.0517$ and $T_B=0.1715$ mHa, so the next ratio is $-\sqrt{0.1715/1.0517}=-0.4038$. The second pass gives $0.5746$ and $0.4955$ mHa, and $r=-0.4038\sqrt{0.4955/0.5746}=-0.3750$. The difference $T_A-T_B$ then shrinks by a factor of about 0.15 per step, and after 14 steps the two agree to a relative $10^{-11}$. Starts at $|r|=0.1$ and $2$ were tested and lead to the same temperature.

At convergence $r=-0.37017$. The ingredients can be checked by hand:

$$\Lambda_A=0.12+0.40(0.37017)=0.2681,\qquad \Lambda_B=-0.06+\frac{0.40}{0.37017}=1.0206\ \text{mHa}.$$

Here $K_{AA}=6J_{AA}/6=J_{AA}$, likewise $K_{BB}=J_{BB}$, and $K_{AB}=8J_{AB}(3/4)/6=J_{AB}$, so

$$D=0.02+2(0.05)(0.37017)-0.01(0.37017)^2=0.05565\ \text{mHa}.$$

The zone averages are $g_A=5.3339$ and $g_B=1.2192$ mHa$^{-1}$. Both sublattices give the same temperature, $2.9167/5.3339=0.6667/1.2192=0.5468$ mHa. The term $x_a^2W/D$ amounts to 85% of $g_A$ and 51% of $g_B$; it averages $w$ over the whole zone, not only near the centre. An error in $D$ would not survive on an infinitely fine mesh, because the mesh average of $w$ tends to $W$ and the added and subtracted terms cancel. It would, however, leave part of the $1/L$ error in place.

Without subtraction, $\tau_c$ is 0.5611, 0.5539 and 0.5503 mHa for $L=16$, 32 and 64. The last value is still 0.6% above the converged one. With subtraction the values are 0.54677, 0.54682 and 0.54682 mHa. Successive changes shrink by 2.04 and 8.05 respectively, close to the 2 and 8 expected from the scaling argument. Extrapolation gives

$$\tau_c=0.54682\ \text{mHa},\qquad T_c=172.7\ \text{K}.$$

**Comparison with mean field.** Mean-field theory replaces $g_a$ by $1/\Lambda_a$, which turns the condition into the eigenvalue problem $\tau x_a=C_a\sum_cJ_{ac}(0)x_c$. Its largest root here is

$$\tau_{\rm MF}=0.155+\sqrt{0.195^2+0.3111}=0.7459\ \text{mHa},$$

or 235.5 K. The Tyablikov value is 73% of it.

The order of the two is not accidental. For positive definite $P$, $[P^{-1}]_{aa}\ge1/P_{aa}$. By Jensen's inequality $\langle1/P_{aa}\rangle\ge1/\langle P_{aa}\rangle=1/\Lambda_a$, because no site couples to itself and $\langle J_{aa}(\mathbf q)\rangle=0$. Hence $\tau_c\le C_a\Lambda_a$ for each $a$. Suppose that reversing some spin axes makes all $x_a$ positive and all couplings $J_{ac}(0)$ between different sublattices nonnegative, with the sublattices connected. Then the matrix $C_aJ_{ac}(0)$ has a positive left eigenvector $u$ with eigenvalue $\tau_{\rm MF}$, by the Perron–Frobenius theorem. Multiplying $\tau_cx_a\le C_a\sum_cJ_{ac}(0)x_c$ by $u_a$ and summing gives $\tau_c\le\tau_{\rm MF}$.

**The Hermitian shortcut.** Take the ferromagnetic partner, $J_{AB}=+0.05$ mHa, with moments $1$ and $0.37017$. At $\mathbf q=0$ the diagonal of $N$ is $0.1481$ and $0.4$ mHa, and the off-diagonal elements are $-0.4$ and $-0.1481$ mHa. The true eigenvalues are 0 and 0.548 mHa. The Hermitian part has the off-diagonal element $-0.2740$ mHa and a lowest eigenvalue of $-0.0276$ mHa, an instability that the model does not have.

**Full equations below the transition.** An independent check keeps the moments finite. On an $L=8$ mesh without subtraction, $m_A$ is prescribed, and $m_B$ and $\tau$ are found from the full $\Phi_a$ and the level sums, with $N$ diagonalized as a non-Hermitian matrix. Extrapolated to zero moment, $\tau$ is 0.576133 mHa, in agreement with the linearized equations on the same mesh. The excess over 0.54682 mHa is the error of that coarse mesh. Doubling $m_A$ from 0.05 to 0.1 multiplies $\tau_c-\tau$ by 4.0015, as the square-root law requires.

The ferromagnetic partner has the same $\tau_c$. If $\sigma$ is diagonal with entries $\pm1$, then $J\to\sigma J\sigma$ and $x\to\sigma x$ leave $\Lambda$ unchanged and turn $P$ into $\sigma P\sigma$, whose inverse has the same diagonal. At finite moments $N$ becomes $MP\sigma$, which has a different spectrum, and the equivalence is lost. On the same $L=8$ mesh, at $m_A=2$, the ferrimagnet has $\tau=0.3637$ mHa and the ferromagnet $0.3645$ mHa, a difference of 0.2%. Both temperatures still contain the error of that coarse mesh, so they illustrate the splitting and are not converged values. The common $\tau_c$ has been derived here only within the Tyablikov approximation. For classical spins it is exact, because reversing every spin of one sublattice maps one model onto the other. For quantum spins this reversal does not preserve the commutation relations, so the argument does not carry over.

The digits quoted for $T_c$ measure how accurately these equations have been solved. They say nothing about the error of the decoupling, which this calculation does not estimate. The remaining values are in the numerical output.

## Calculated quantities

```
spins S_A, S_B: 2.5, 1.0
C_A, C_B: 2.916667, 0.666667
J_AA, J_AB, J_BB: 0.02, -0.05, -0.01 mHa
J_AA(0), J_AB(0), J_BB(0): 0.120, -0.400, -0.060 mHa
W (exact average of w): 0.25273101
iteration at L=64: step, T_A (mHa), T_B (mHa), x_B/x_A
  0  1.051740  0.171496  -1.000000
  1  0.574595  0.495496  -0.403806
  2  0.550799  0.538890  -0.374983
  3  0.547427  0.545598  -0.370907
  4  0.546914  0.546632  -0.370287
  5  0.546835  0.546791  -0.370191
steps until T_A and T_B agree to 1e-11: 14
converged x_B/x_A: -0.370174
Lambda_A, Lambda_B: 0.268070, 1.020573 mHa
g_A, g_B: 5.333865, 1.219169 1/mHa
pole strength D (x_A=1): 0.055647 mHa
pole term / g for A, B: 0.8515, 0.5105
mesh L, k_B T_c raw, k_B T_c with pole removed (mHa)
  16  0.5610823  0.5467748
  32  0.5538575  0.5468155
  64  0.5503163  0.5468205
ratio of successive changes, raw: 2.040
ratio of successive changes, pole removed: 8.053
k_B T_c extrapolated: 0.546821 mHa
T_c: 172.67 K
mean-field k_B T_c: 0.745877 mHa
mean-field T_c: 235.53 K
T_c / mean-field T_c: 0.73312
ferromagnet, q=0, lowest eigenvalue of Hermitian part of N (x_A=1): -0.02756 mHa
only J_AB=0.05 mHa: k_B T_c numeric 0.4003530, closed 0.4003530 mHa
W_bcc: 1.3932039
undamped x_B/x_A, only J_AB: 1.00000, 0.22857, 1.00000
ferri, L=8 raw mesh: linearized k_B T_c 0.5761332 mHa
  full equations extrapolated to m=0: 0.5761333 mHa
  (T_c-T at m_A=0.1)/(T_c-T at m_A=0.05): 4.0015
  m_A=0.1: m_B=-0.03648, k_B T=0.575736 mHa
  m_A=1.0: m_B=-0.36970, k_B T=0.534190 mHa
  m_A=2.0: m_B=-0.77900, k_B T=0.363680 mHa
ferro, L=8 raw mesh: linearized k_B T_c 0.5761332 mHa
  full equations extrapolated to m=0: 0.5761333 mHa
  (T_c-T at m_A=0.1)/(T_c-T at m_A=0.05): 4.0015
  m_A=0.1: m_B=0.03648, k_B T=0.575736 mHa
  m_A=1.0: m_B=0.36971, k_B T=0.534208 mHa
  m_A=2.0: m_B=0.77987, k_B T=0.364504 mHa
```
